# Mean-field lattice-gas voltage curve, differential capacity and composition fluctuations: verification in Python

```python
"""
Result under test: mean-field lattice gas for an intercalation electrode.
  V(x) = V0 - U x - kT ln(x/(1-x))             (energies in eV, charge e = 1)
  C(x) = -dx/dV = x(1-x)/(kT + U x(1-x)) = Var(N)/(M kT)   per site, in e/V
C peaks at x = 1/2 and diverges when the attraction -U reaches 4 kT.
x: filled fraction, N: guests, M: sites, U/M: energy of each pair of guests,
V0: voltage offset, kT: thermal energy, mu: guest chemical potential measured
from the energy of an isolated guest in the host.
Tests use finite-M sums, enumeration, a convex hull and a transfer matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, gamma

T = 300.0
k_eV = const.k / const.e
kT = k_eV * T
V0 = 3.0


def voltage(x, U):
    return V0 - U * x - kT * np.log(x / (1 - x))


def capacity(x, U):
    y = x * (1 - x)
    return y / (kT + U * y)


def log_binomial(M, N):
    return gammaln(M + 1) - gammaln(N + 1) - gammaln(M - N + 1)


def grand_sum(M, U, mu):
    """Mean and variance of N by explicit summation over all N."""
    N = np.arange(M + 1, dtype=float)
    logw = log_binomial(M, N) - (U * N * (N - 1) / (2 * M) - mu * N) / kT
    p = np.exp(logw - logw.max())
    p /= p.sum()
    mean = p @ N
    return mean, p @ (N - mean) ** 2


def mu_half(M, U):
    """Chemical potential of exact half filling at finite M."""
    return U * (M - 1) / (2 * M)


print(f"temperature = {T:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"threshold attraction 4kT = {4e3*kT:.2f} meV")
print(f"voltage offset V0 = {V0:.3f} V")

# Voltage from the free-energy cost of adding one guest to a finite host
M = 100000
for U in (0.05, 0.0, -0.06):
    for x in (0.1, 0.5, 0.9):
        N = round(x * M)
        F = [U * n * (n - 1) / (2 * M) - kT * log_binomial(M, n)
             for n in (N, N + 1)]
        assert abs(V0 - (F[1] - F[0]) - voltage(x, U)) < 1e-5

# Capacity, fluctuation, peak position and half-height width
for U in (0.05, 0.0, -0.06):
    M = 20000
    for x in (0.2, 0.5, 0.7):
        mu = V0 - voltage(x, U)
        mean, var = grand_sum(M, U, mu)
        assert abs(mean / M - x) < 5e-4
        assert abs(var / (M * kT) / capacity(x, U) - 1) < 3e-3
        h = 1e-5
        slope = (voltage(x + h, U) - voltage(x - h, U)) / (2 * h)
        assert abs(-1 / slope / capacity(x, U) - 1) < 1e-6
    M = 2000
    centre = mu_half(M, U)
    best = minimize_scalar(lambda m: -grand_sum(M, U, m)[1],
                           bounds=(centre - 0.03, centre + 0.05),
                           method="bounded", options={"xatol": 1e-7})
    assert abs(grand_sum(M, U, best.x)[0] / M - 0.5) < 1e-3
    peak = 1 / (4 * kT + U)
    y_half = kT / (8 * kT + U)
    s = np.sqrt(0.25 - y_half)
    width = voltage(0.5 - s, U) - voltage(0.5 + s, U)

    def excess(x):
        h = 1e-6
        dv = (voltage(x + h, U) - voltage(x - h, U)) / (2 * h)
        return -1 / dv - peak / 2
    x_numeric = brentq(excess, 0.01, 0.499)
    assert abs(x_numeric - (0.5 - s)) < 1e-6
    print(f"U = {1e3*U:+.0f} meV:")
    print("  V at x = 0.1, 0.5, 0.9: "
          + ", ".join(f"{voltage(x, U):.4f}" for x in (0.1, 0.5, 0.9)) + " V")
    print(f"  peak capacity = {peak:.3f} e/V per site")
    print(f"  half-height compositions = {0.5-s:.4f}, {0.5+s:.4f}")
    print(f"  full width at half height = {1e3*width:.2f} mV")

# Size of the number fluctuation and the pair correlation behind it
U, M = -0.06, 10000
mean, var = grand_sum(M, U, mu_half(M, U))
pair = (var + mean**2 - mean) / (M * (M - 1.0))
M_cov = M * (pair - (mean / M) ** 2)
cov_formula = -U / 16 / (kT + U / 4)
rms_formula = np.sqrt(M * kT * capacity(0.5, U))
assert abs(M_cov / cov_formula - 1) < 5e-3
assert abs(np.sqrt(var) / rms_formula - 1) < 2e-3
print(f"fluctuation at half filling, U = {1e3*U:.0f} meV, M = {M} sites:")
print(f"  rms N from explicit sum = {np.sqrt(var):.2f} guests")
print(f"  rms N from capacity = {rms_formula:.2f} guests")
print(f"  rms N if sites were independent = {np.sqrt(M/4):.2f} guests")
print(f"  M times pair covariance: sum {M_cov:.4f}, formula {cov_formula:.4f}")
print(f"  critical temperature -U/(4k) = {-U/(4*k_eV):.1f} K")

# Fluctuation identity beyond mean field: periodic 3 x 4 lattice, all states
w = -0.03
states = (np.arange(4096)[:, None] >> np.arange(12)) & 1
grid = states.reshape(-1, 3, 4)
bonds = sum((grid * np.roll(grid, 1, axis=a)).sum(axis=(1, 2)) for a in (1, 2))
count = states.sum(axis=1)


def lattice_stats(mu):
    p = np.exp(-(w * bonds - mu * count) / kT)
    p /= p.sum()
    mean = p @ count
    return mean, p @ (count - mean) ** 2


h = 1e-5
mu = -0.07
response = (lattice_stats(mu + h)[0] - lattice_stats(mu - h)[0]) / (2 * h)
fluctuation = lattice_stats(mu)[1] / kT
assert abs(response / fluctuation - 1) < 1e-5
print(f"3x4 lattice, bond {1e3*w:.0f} meV, mu = {1e3*mu:.0f} meV:")
print(f"  dN/dmu = {response:.4f} /eV, Var(N)/kT = {fluctuation:.4f} /eV")

# Divergence on approach to the threshold, from explicit sums
M = 200000
print(f"approach to threshold, half filling, M = {M} sites:")
for r in (0.5, 0.8, 0.9, 0.95):
    U = -4 * kT * r
    c_sum = grand_sum(M, U, mu_half(M, U))[1] / (M * kT)
    c_formula = 1 / (4 * kT + U)
    assert abs(c_sum / c_formula - 1) < 5e-3
    print(f"  -U/4kT = {r:.2f}: C sum {c_sum:.2f}, formula {c_formula:.2f} e/V")

# Exactly at threshold the variance per site grows as the square root of M
U = -4 * kT
coef = np.sqrt(3) / 2 * gamma(0.75) / gamma(0.25)
print(f"at threshold: predicted Var(N)/M^1.5 = {coef:.4f}")
for M in (2000, 200000):
    per_site = grand_sum(M, U, mu_half(M, U))[1] / M
    print(f"  M = {M}: Var(N)/M = {per_site:.2f}, "
          f"Var(N)/M^1.5 = {per_site/np.sqrt(M):.4f}")
assert abs(per_site / np.sqrt(M) / coef - 1) < 0.01

# Beyond threshold: spinodal, coexistence and plateau
U = -0.12
x_spin = 0.5 - np.sqrt(0.25 + kT / U)
lowest = minimize_scalar(lambda x: voltage(x, U), bounds=(0.01, 0.5),
                         method="bounded", options={"xatol": 1e-9})
assert abs(lowest.x - x_spin) < 1e-5
V_plateau = V0 - U / 2
x_bin = brentq(lambda x: voltage(x, U) - V_plateau, 1e-6, x_spin)
xs = np.arange(1, 4000) / 4000
fs = (-V0 * xs + U * xs**2 / 2
      + kT * (xs * np.log(xs) + (1 - xs) * np.log(1 - xs)))
hull = []
for point in zip(xs, fs):
    while len(hull) > 1:
        (xa, fa), (xb, fb) = hull[-2:]
        if (xb - xa) * (point[1] - fa) <= (fb - fa) * (point[0] - xa):
            hull.pop()
        else:
            break
    hull.append(point)
hull = np.array(hull)
i = np.argmax(np.diff(hull[:, 0]))
(x_left, f_left), (x_right, f_right) = hull[i], hull[i + 1]
V_hull = -(f_right - f_left) / (x_right - x_left)
assert abs(x_left - x_bin) < 1e-3 and abs(x_right - 1 + x_bin) < 1e-3
assert abs(V_hull - V_plateau) < 1e-5
M = 4000
var_ratio = grand_sum(M, U, mu_half(M, U))[1] / M**2
assert abs(var_ratio / (0.5 - x_bin) ** 2 - 1) < 0.01
print(f"U = {1e3*U:.0f} meV (beyond threshold):")
print(f"  coexisting compositions = {x_bin:.4f}, {1-x_bin:.4f}")
print(f"  spinodal compositions = {x_spin:.4f}, {1-x_spin:.4f}")
print(f"  plateau voltage = {V_plateau:.4f} V, from hull {V_hull:.4f} V")
print(f"  uniform-curve extrema = {voltage(x_spin, U):.4f}, "
      f"{voltage(1-x_spin, U):.4f} V")
print(f"  Var(N)/M^2 at M = {M}: {var_ratio:.4f}, "
      f"two-phase value {(0.5-x_bin)**2:.4f}")

# Nearest-neighbour chain at the mean-field threshold 2|w| = 4kT
w = -2 * kT


def log_lambda(beta_mu):
    a = np.exp(beta_mu / 2)
    matrix = np.array([[1.0, a], [a, np.exp(beta_mu - w / kT)]])
    return np.log(np.linalg.eigvalsh(matrix)[-1])


h = 1e-3
b = w / kT
curvature = (log_lambda(b + h) - 2 * log_lambda(b) + log_lambda(b - h)) / h**2
chain_formula = np.exp(-w / (2 * kT)) / 4
assert abs(curvature / chain_formula - 1) < 1e-4
print("chain with 2|w| = 4kT, half filling:")
print(f"  Var(N)/M = {curvature:.4f}, formula {chain_formula:.4f}")
print(f"  capacity = {curvature/kT:.2f} e/V per site (finite)")

print("every check passed")
```

Printed output:

```
temperature = 300 K, kT = 25.852 meV
threshold attraction 4kT = 103.41 meV
voltage offset V0 = 3.000 V
U = +50 meV:
  V at x = 0.1, 0.5, 0.9: 3.0518, 2.9750, 2.8982 V
  peak capacity = 6.519 e/V per site
  half-height compositions = 0.1136, 0.8864
  full width at half height = 144.89 mV
U = +0 meV:
  V at x = 0.1, 0.5, 0.9: 3.0568, 3.0000, 2.9432 V
  peak capacity = 9.670 e/V per site
  half-height compositions = 0.1464, 0.8536
  full width at half height = 91.14 mV
U = -60 meV:
  V at x = 0.1, 0.5, 0.9: 3.0628, 3.0300, 2.9972 V
  peak capacity = 23.037 e/V per site
  half-height compositions = 0.2281, 0.7719
  full width at half height = 30.40 mV
fluctuation at half filling, U = -60 meV, M = 10000 sites:
  rms N from explicit sum = 77.16 guests
  rms N from capacity = 77.17 guests
  rms N if sites were independent = 50.00 guests
  M times pair covariance: sum 0.3454, formula 0.3456
  critical temperature -U/(4k) = 174.1 K
3x4 lattice, bond -30 meV, mu = -70 meV:
  dN/dmu = 205.1780 /eV, Var(N)/kT = 205.1779 /eV
approach to threshold, half filling, M = 200000 sites:
  -U/4kT = 0.50: C sum 19.34, formula 19.34 e/V
  -U/4kT = 0.80: C sum 48.35, formula 48.35 e/V
  -U/4kT = 0.90: C sum 96.66, formula 96.70 e/V
  -U/4kT = 0.95: C sum 193.04, formula 193.41 e/V
at threshold: predicted Var(N)/M^1.5 = 0.2927
  M = 2000: Var(N)/M = 13.02, Var(N)/M^1.5 = 0.2912
  M = 200000: Var(N)/M = 130.83, Var(N)/M^1.5 = 0.2926
U = -120 meV (beyond threshold):
  coexisting compositions = 0.1962, 0.8038
  spinodal compositions = 0.3141, 0.6859
  plateau voltage = 3.0600 V, from hull 3.0600 V
  uniform-curve extrema = 3.0579, 3.0621 V
  Var(N)/M^2 at M = 4000: 0.0920, two-phase value 0.0923
chain with 2|w| = 4kT, half filling:
  Var(N)/M = 0.6796, formula 0.6796
  capacity = 26.29 e/V per site (finite)
every check passed
```
